# Spurious Gap States in a Two-Band k.p Model and Their Removal

**Q.** You say that a two-band k.p model can carry a propagating wave inside its own band gap. A gap is where no such wave exists. What model do you mean?

**A.** One conduction state and one valence state, with motion along a single direction and no in-plane wave vector. I put the valence edge at zero energy and the conduction edge at \(E_g>0\). If the interband term is written \(\pm iPk\), choosing the phase of the valence envelope makes it real:
\[
H(k)=\begin{pmatrix}E_g+Ak^2 & Pk\\ Pk & Bk^2\end{pmatrix}.
\]
The residual curvatures \(A\) and \(B\) hold the free-electron kinetic energy and the second-order effect of all bands left out. Everything becomes shorter in the variables
\[
q=\frac{\hbar^2k^2}{2m_0},\quad a=\frac{2m_0A}{\hbar^2},\quad b=\frac{2m_0B}{\hbar^2},\quad E_P=\frac{2m_0P^2}{\hbar^2}.
\]
Here \(q\) and \(E_P\) are energies, \(a\) and \(b\) are pure numbers, and \(P^2k^2=E_Pq\). A real wave vector means \(q>0\); a purely evanescent one, \(k=i\kappa\), means \(q<0\).

**Q.** Then show me the wave. At an energy \(\varepsilon\) with \(0<\varepsilon<E_g\), what does the secular equation give?

**A.** Setting the determinant of \(H-\varepsilon\) to zero,
\[
(E_g-\varepsilon+aq)(bq-\varepsilon)-E_Pq=0 ,
\]
and multiplying out,
\[
ab\,q^2+\big[b(E_g-\varepsilon)-a\varepsilon-E_P\big]q-\varepsilon(E_g-\varepsilon)=0. \tag{1}
\]
For \(ab\neq0\) the product of the two roots is
\[
q_1q_2=-\frac{\varepsilon(E_g-\varepsilon)}{ab}.
\]
In the gap the numerator \(\varepsilon(E_g-\varepsilon)\) is positive. If \(a\) and \(b\) share a sign, the product is negative. A complex-conjugate pair would have a positive product, so the roots are real and of opposite sign. One is evanescent; the other is a real pair \(\pm k\). This holds at every energy in the gap and for any \(P\).

**Q.** That is algebra. Why should a band return to the gap?

**A.** Take \(a,b>0\). The coupling \(Pk\) grows linearly in \(k\), the diagonal terms quadratically. At large \(k\) the diagonal wins and both bands rise without limit. The lower band starts at the valence edge, so on its way up it must cross the whole gap. For \(a,b<0\) the upper band crosses it downwards.

As a numerical test, 300 random same-sign models with unit gap, \(|a|\) and \(|b|\) between 0.15 and 3, and \(E_P\) between 0.01 and 5 were diagonalised on a grid of \(q\). Each had one crossing of a randomly chosen gap energy.

**Q.** Perhaps the crossing is real physics. If \(P\) is tiny and \(b>0\), the valence band simply bends upwards.

**A.** Then the crossing is no artefact of large \(k\), and the word "spurious" needs a condition. Let us find the edge masses. Near the conduction edge put \(\varepsilon=E_g+\alpha_cq\) into the determinant and keep first order in \(q\):
\[
(a-\alpha_c)q\,(-E_g)-E_Pq=0\quad\Rightarrow\quad \alpha_c=a+\frac{E_P}{E_g}.
\]
Near the valence edge put \(\varepsilon=-\alpha_vq\):
\[
E_g(b+\alpha_v)q-E_Pq=0\quad\Rightarrow\quad \alpha_v=\frac{E_P}{E_g}-b .
\]
These are inverse masses, \(\alpha_c=m_0/m_c\) and \(\alpha_v=m_0/m_v\), with the hole mass counted positive. I call the edges ordinary when both are positive: the conduction band then starts upwards and the valence band downwards. From here on I assume that. If \(\alpha_v<0\), the valence band enters the gap at its very edge, and no change of \(P\) that keeps the mass can prevent it.

**Q.** You propose to cure the trouble by changing \(P\). But your root-product argument holds for any \(P\), so changing \(P\) does nothing.

**A.** Changing \(P\) alone indeed does nothing to the sign of \(ab\), and it spoils both masses. The cure is to change \(P\) and refit the residuals so that the masses stay put. With \(p=E_P/E_g\),
\[
a=\alpha_c-p,\qquad b=p-\alpha_v. \tag{2}
\]
Put this into the linear coefficient of (1), using \(E_P=pE_g\):
\[
(p-\alpha_v)(E_g-\varepsilon)-(\alpha_c-p)\varepsilon-pE_g
=-\alpha_v(E_g-\varepsilon)-\alpha_c\varepsilon ,
\]
because \(p(E_g-\varepsilon)+p\varepsilon-pE_g=0\). The secular equation becomes
\[
Dq^2-Qq-R=0, \tag{3}
\]
\[
D=ab=(\alpha_c-p)(p-\alpha_v),\quad Q=\alpha_c\varepsilon+\alpha_v(E_g-\varepsilon),\quad R=\varepsilon(E_g-\varepsilon).
\]
At fixed gap and masses, the momentum enters the dispersion through \(D\) alone.

**Q.** And what does that buy?

**A.** In the gap \(Q>0\) and \(R>0\). If \(D\le0\), then for every \(q>0\) the left side of (3) is a sum of non-positive and strictly negative terms, so it cannot vanish. If \(D>0\), we have already found one positive root. So for ordinary edges a real wave vector exists in the gap if and only if \(ab>0\), which by (2) means that \(E_P/E_g\) lies strictly between \(\alpha_c\) and \(\alpha_v\). The remedy is
\[
E_P\le E_g\min(\alpha_c,\alpha_v), \tag{4}
\]
with \(a\) and \(b\) taken from (2). This gives \(a\ge0\ge b\). If the two masses are equal the forbidden interval is empty.

This was tested on 598 random models with unit gap, inverse masses between 0.3 and 6, \(E_P\) between 0.05 and \(\alpha_c+\alpha_v+2\), and \(|ab|\ge0.02\). In 137 a band entered the gap, in 461 none did, and in each case the sign of \(ab\) told which.

**Q.** Values above the interval also give \(D<0\). Why go down rather than up?

**A.** Replacing \(p\) by \(\alpha_c+\alpha_v-p\) exchanges the two factors of \(D\), so \(D\) and the bulk bands are unchanged. The bulk dispersion alone does not decide, as long as both values are positive. Two other things do. First, the discriminant of (3) can be rearranged with \(D=-\alpha_c\alpha_v+p(\alpha_c+\alpha_v-p)\):
\[
Q^2+4DR=\big[\alpha_c\varepsilon-\alpha_v(E_g-\varepsilon)\big]^2+4p(\alpha_c+\alpha_v-p)R .
\]
For \(p\le\alpha_c+\alpha_v\) it is non-negative in the gap, and when \(D<0\) both solutions decay without oscillating. For larger \(p\) it is negative at the energy where the square vanishes, and complex wave vectors appear. Second, the upper choice has \(a<0<b\), which is not covered by a guarantee for layered structures that I shall come to.

**Q.** Should one sit right at the ceiling in (4)?

**A.** There \(D=0\), and (3) has the single root \(q=-R/Q\), so the gap holds one evanescent solution and nothing else. Outside the gap there is a side effect. If \(\alpha_c>\alpha_v\), \(Q\) vanishes at \(\varepsilon=-\alpha_vE_g/(\alpha_c-\alpha_v)\), where \(q\) diverges: the valence band flattens towards that energy instead of passing it.

Strictly below the ceiling \(D<0\). Outside the gap \(R<0\), so the root product \(-R/D\) is negative and there is one real \(|k|\) at every energy. The price is a second evanescent solution inside the gap, which decays faster than the physical one.

**Q.** Something physical must change when you alter \(P\). What?

**A.** In general, the dispersion away from the edges and the interband optical strength. The physical root of (3) is the one that stays finite as \(D\to0\):
\[
q_{\rm ph}=\frac{Q-\sqrt{Q^2+4DR}}{2D}=\frac{-2R}{Q+\sqrt{Q^2+4DR}},
\]
where the second form follows on multiplying above and below by \(Q+\sqrt{Q^2+4DR}\). For small \(D\), \(\sqrt{Q^2+4DR}\approx Q+2DR/Q\), hence
\[
\frac{\hbar^2\kappa^2}{2m_0}=-q_{\rm ph}\approx\frac{R}{Q}-\frac{DR^2}{Q^3}. \tag{5}
\]
Lowering \(D\) makes the gap state decay faster, by a small amount as long as \(|D|R\) stays much smaller than \(Q^2\).

The conduction band shows the same trade. Insert \(\varepsilon=E_g+\alpha_cq+cq^2\) into (3). To the order needed,
\[
Q=\alpha_cE_g+\alpha_c(\alpha_c-\alpha_v)q,\qquad R=-\alpha_cE_gq-(\alpha_c^2+cE_g)q^2 .
\]
The terms linear in \(q\) cancel. Those in \(q^2\) give \(D-\alpha_c(\alpha_c-\alpha_v)+\alpha_c^2+cE_g=0\), so
\[
c=-\frac{\alpha_c\alpha_v+D}{E_g}.
\]
Going from \(D>0\) to a negative \(D\) by lowering \(E_P\) as in (4) weakens the non-parabolicity. The interband velocity element at \(k=0\) is \(P/\hbar\), so interband optical strengths there, proportional to \(P^2\), fall in the ratio of the two values of \(E_P\).

**Q.** Give me a case with numbers.

**A.** Take AlN along its \(c\) axis, where the s-like conduction state couples to the valence state that is z-like. Rough typical inputs are \(E_g=6.2\) eV and \(m_c=0.30\,m_0\). In the simplest model the diagonals hold the free-electron term alone, so \(a=b=1\): same sign. Then
\[
\alpha_c=\frac1{0.30}=3.333,\quad p=\alpha_c-1=2.333,\quad E_P=2.333\times6.2=14.47\ \text{eV},
\]
and \(\alpha_v=2.333-1=1.333\), a hole mass of \(0.75\,m_0\). The forbidden interval runs from \(1.333\times6.2=8.27\) eV to \(3.333\times6.2=20.67\) eV, and 14.47 eV lies inside it.

At mid-gap \(Q=14.47\) eV, \(R=3.1^2=9.61\) eV² and \(D=1\). The spurious root is
\[
q=\frac{14.47+\sqrt{14.47^2+4\times9.61}}{2}=15.10\ \text{eV}.
\]
With \(\hbar^2/2m_0=0.0381\) eV nm² this is \(k=\sqrt{15.10/0.0381}=19.9\) nm⁻¹. For a rough lattice constant \(c=0.50\) nm the zone boundary \(\pi/c\) is 6.28 nm⁻¹. The false wave sits at 3.2 times that, where an expansion about \(k=0\) has no meaning.

**Q.** And after rescaling?

**A.** I choose \(E_P=7\) eV, below the ceiling of 8.27 eV. \(P\) drops from 0.742 to 0.516 eV nm, a factor \(\sqrt{7/14.47}=0.696\). The refit gives \(a=3.333-1.129=2.204\), \(b=1.129-1.333=-0.204\) and \(D=-0.450\). The gap is clean and the two edge masses are the same as before.

The mid-gap decay constant moves from 4.09 to 4.22 nm⁻¹, about 3 %. Formula (5) gives 4.08 nm⁻¹ for the original model. The interband optical strength at \(k=0\), however, falls to \(7/14.47=0.48\) of its original value; a calculation of absorption should not take it from the rescaled \(P\) without correction.

**Q.** A bulk dispersion is one thing. In a heterostructure the edges jump and the envelopes mix all wave vectors. Why should your cure survive?

**A.** Because the signs \(a\ge0\ge b\) suffice by themselves. Let \(k=-i\,d/dz\), let \(P\) be the same in all layers, and order the kinetic terms as \(k\,a(z)\,k\) and \(k\,b(z)\,k\):
\[
H=\begin{pmatrix}C&Pk\\Pk&V\end{pmatrix},\quad C=E_c(z)+\tfrac{\hbar^2}{2m_0}k\,a\,k,\quad V=E_v(z)+\tfrac{\hbar^2}{2m_0}k\,b\,k .
\]
Suppose \((u,v)\) is an eigenstate at energy \(E\), periodic or decaying at the ends. Take the inner product of \((u,-v)\) with \((H-E)(u,v)=0\):
\[
0=\langle u|C-E|u\rangle+\langle u|Pk|v\rangle-\langle v|Pk|u\rangle+\langle v|E-V|v\rangle .
\]
\(Pk\) is Hermitian, so the two middle terms are a number minus its complex conjugate, which is imaginary. Integrating by parts, \(\langle u|kak|u\rangle=\int a|u'|^2dz\ge0\) and \(\langle v|kbk|v\rangle\le0\). The real part therefore obeys
\[
0\ge(\min E_c-E)\,\|u\|^2+(E-\max E_v)\,\|v\|^2 .
\]
If \(E\) lies between the highest valence edge and the lowest conduction edge, the right side is positive, a contradiction. No state can lie there, for any layer sequence. The common \(E_P\) must satisfy (4) in every layer, each with its own gap and masses. This argument does not cover the upper choice, \(a<0<b\). That does not mean false states must appear there, only that their absence would have to be checked case by case.

**Q.** Show me that the original model really fails there.

**A.** Put an idealised 2 nm well into AlN, in a periodic cell of 8 nm. The conduction edge drops by 2.0 eV and the valence edge rises by 0.8 eV, so the well gap is 3.4 eV. No state should lie between 0.8 and 4.2 eV above the AlN valence edge.

The original model keeps \(a=b=1\) and \(E_P=14.47\) eV everywhere. With plane waves up to 11.8 nm⁻¹ it has no state in that window; up to 62.8 nm⁻¹ it has 12. Counting the wave vectors, spaced by \(2\pi/8\) nm⁻¹, at which the lower band of bulk AlN crosses the window predicts 12.2. The false states are thus the bulk spurious wave, quantised by the cell.

For the rescaled model the well's own inverse masses, 5.255 and 3.255, are kept. Its ceiling is \(3.255\times3.4=11.07\) eV, so the barrier sets the limit and 7 eV serves both layers; in the well \(a=3.196\) and \(b=-1.196\). The window is empty at cutoffs of 11.8, 62.8 and 125.7 nm⁻¹.

**Q.** The low cutoff cleaned the original model too. Why not stop there?

**A.** For this well one can. The lowest electron level at 11.8 nm⁻¹ is 4.467 eV in the original model and 4.457 eV in the rescaled one, a difference of about 11 meV. But raising the cutoff does not make the original model safe: its levels converge, but to a spectrum that includes the false states. The low cutoff is then part of the model, not a numerical setting to be converged. The rescaled level settles at 4.456 eV and shifts by less than 0.1 meV between the two highest cutoffs.

**Q.** How close is any of this to real AlN?

**A.** The gap and electron mass are rough typical values; the model hole mass of \(0.75\,m_0\) is not. Along \(c\) the relevant hole is light, roughly \(0.26\,m_0\). With that mass and \(E_P=14.47\) eV, remote bands must lower \(b\) from its free-electron value 1 to \(2.333-3.846=-1.513\), while \(a\) stays 1. The signs are opposite and no rescaling is needed. This holds only while \(E_P<E_g\alpha_c\), which is 20.67 eV for these inputs and 18.8 eV if \(m_c=0.33\,m_0\). For a layer with \(E_g=3.4\) eV, \(m_c=0.20\,m_0\) and a hole of \(0.15\,m_0\) the limit is 17.0 eV, and a somewhat larger \(E_P\) makes both residuals negative, so each layer must be checked. The spurious wave here belongs to the truncated model, not to AlN.

To size the errors, consider a 2 nm AlN barrier with the electron 2 eV below the conduction edge, and the exponent \(2\kappa d\) of the tunnelling factor \(e^{-2\kappa d}\), prefactor ignored:

- Rescaling at fixed masses changes it from 14.34 to 14.65, lowering the factor by 27 %.
- The lighter hole mass, at the original \(E_P\), changes 14.34 to 12.93, raising the factor about fourfold.
- A field of 5 MV/cm that lowers the barrier edge by 1 eV across the layer changes the rescaled exponent, now \(2\int\kappa\,dz\), from 14.65 to 12.93, raising the factor between five and six times.
- Raising the energy by \(k_BT\) at 300 K, 26 meV, changes 14.65 to 14.58.
- Interband tunnelling through the full gap cannot occur within this barrier, across which the edges drop by only 1 eV. In thicker AlN at 5 MV/cm it would need a path of 12.4 nm, with an exponent of about 84 in the rescaled model. The lighter hole mass lowers this exponent, but the process remains negligible.

Nitride layers are polar and can carry built-in fields of order MV/cm, so flat bands are not a safe assumption for a device. Among the effects sized here, the field and the hole mass matter more than the rescaling to \(E_P=7\) eV; the rescaling shift of the exponent, 0.31 here, grows to 1.25 at \(E_P=1\) eV and to about 1.5 as \(E_P\to0\). Defects and scattering are left out. The decay constants used, 3.7 nm⁻¹ at 2 eV below the edge and 4.2 nm⁻¹ at mid-gap, are 0.6 to 0.7 of \(\pi/c\), so these exponents compare versions of the two-band model and are not accurate values for AlN.

**Q.** So when would you rescale?

**A.** When the fitted residuals share a sign, both edge masses are positive, the band returns to the gap only at wave vectors too large for an expansion about \(k=0\), and the quantities wanted are energies or decay constants of states near the edges, not optical strengths. The condition on the wave vector has to be checked. For \(a,b>0\), equation (3) with \(R=0\) puts the return to the valence edge at \(q=\alpha_vE_g/D\). If \(\alpha_v\) is small, this can lie at small \(k\), where the upturn may be a real feature of the band that rescaling would erase. I would first ask whether better masses already separate the signs in every layer, as they do for the AlN inputs above. If they do not, I would lower \(E_P\) below the smallest ceiling among the layers, with some margin, because close to the ceiling one band can become nearly flat at large \(k\). I would then refit \(a\) and \(b\) in each layer and compare the exact \(q_{\rm ph}\) for the old and new \(D\) at the energy of interest. The shorter formula (5) is safe only when \(|D|R\) is much smaller than \(Q^2\). The full set of values is in the numerical output.

## Computed results

```
hbar^2/2m0 = 0.038100 eV nm^2
random same-sign cases, one crossing each: 300
random ordinary-edge cases: 137 invaded, 461 clean
AlN rough inputs: gap 6.2 eV, electron mass 0.3 m0
original residuals a = 1.000, b = 1.000
original EP = 14.467 eV, P = 0.7424 eV nm
inverse masses alpha_c = 3.3333, alpha_v = 1.3333
model hole mass = 0.750 m0
forbidden EP interval: 8.267 to 20.667 eV
EP above which complex k appear = 28.933 eV
mid-gap Q = 14.467 eV, R = 9.610 eV^2, D = 1.000
spurious q at mid-gap = 15.103 eV
spurious k at mid-gap = 19.91 1/nm
zone boundary pi/c, rough c = 0.5 nm: 6.28 1/nm
spurious k / zone boundary = 3.17
rescaled EP = 7.000 eV, P = 0.5164 eV nm
factor on P = 0.6956
rescaled a = 2.2043, b = -0.2043, D = -0.4503
mid-gap kappa original = 4.0867 1/nm
mid-gap kappa original, first order in D = 4.0786 1/nm
mid-gap kappa at EP ceiling = 4.1756 1/nm
mid-gap kappa rescaled = 4.2204 1/nm
well: width 2.0 nm, cell 8.0 nm, offsets 2.0, 0.8 eV
well gap = 3.40 eV, window 0.80 to 4.20 eV
well inverse masses = 5.2549, 3.2549
well EP ceiling = 11.067 eV
well rescaled a = 3.1961, b = -1.1961
original, cutoff 11.8 1/nm: 0 false gap states
original, cutoff 62.8 1/nm: 12 false gap states
bulk estimate of false states = 12.2
rescaled, cutoff 11.8 1/nm: 0 false, electron level 4.4566 eV
rescaled, cutoff 62.8 1/nm: 0 false, electron level 4.4558 eV
rescaled, cutoff 125.7 1/nm: 0 false, electron level 4.4558 eV
original electron level, low cutoff = 4.4672 eV
cutoff shift of rescaled level = -0.079 meV
barrier: 2.0 nm, electron 2.0 eV below conduction edge
exponent 2 kappa d: original 14.339, rescaled 14.650
transmission factor rescaled/original = 0.733
rough true hole mass 0.26 m0: b = -1.513
exponent with that hole mass, original EP = 12.933
exponent with 5.0 MV/cm across barrier = 12.926
exponent with energy raised by kT(300 K) = 14.576
kT at 300 K = 25.85 meV
interband tunnelling exponent at 5.0 MV/cm = 83.6
```
